# Frozen and relaxed limits for a proton approaching hydrogen: test program

```python
"""
Result under test: a proton at distance R from a hydrogen atom (atomic units).
Energies are counted from separated H(1s) + H+, that is from -1/2 hartree.
  F(R) = frozen-density energy - 1/R       tends to -1   as R -> 0
  W(R) = relaxed ground-state energy - 1/R tends to -3/2 as R -> 0
Bounds: -1 <= F <= -1 + 2R^2/3 and -3/2 <= W <= -3/2 + 8R^2/3.
E_el is the electronic energy of the two-centre problem, so W = E_el + 1/2.
Gerade / ungerade: even / odd under inversion through the midpoint.
"""
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_NM = const.value("Bohr radius") * 1e9
PROTON_MASS = const.m_p / const.m_e


def frozen_shift(R):
    """Derived formula for F(R)."""
    return np.exp(-2 * R) * (1 + 1 / R) - 1 / R


def mean_inverse_distance(zeta, R):
    """Mean of 1/(distance to a point R away) in a 1s cloud, by quadrature.

    Spherical coordinates are centred on the point, which removes the pole.
    """
    def integrand(mu, r):
        d = np.sqrt(max(r * r + R * R + 2 * r * R * mu, 0.0))
        return 2 * zeta**3 * r * np.exp(-2 * zeta * d)
    pieces = [(0, R), (R, R + 20 / zeta)]
    return sum(dblquad(integrand, a, b, -1, 1, epsabs=1e-9, epsrel=1e-9)[0]
               for a, b in pieces)


def two_centre(R, parity=0, n_xi=18, n_eta=8):
    """Sigma levels of T - 1/rA - 1/rB and the lowest state's kinetic energy.

    Basis: exp(-t/2) L_n(t) P_l(eta), t = 2 alpha (xi - 1), where
    xi = (rA + rB)/R and eta = (rA - rB)/R; parity 0 gerade, 1 ungerade.
    """
    alpha = 0.75 * R
    t, w = laguerre.laggauss(n_xi + 6)
    xi, w = 1 + t / (2 * alpha), w / (2 * alpha)
    f = laguerre.lagvander(t, n_xi - 1).T
    df = np.array([laguerre.lagval(t, laguerre.lagder(c))
                   for c in np.eye(n_xi)])
    df = 2 * alpha * (df - f / 2)
    eta, v = legendre.leggauss(2 * n_eta + 4)
    p = legendre.legvander(eta, 2 * n_eta - 1).T[parity::2]
    dp = np.array([legendre.legval(eta, legendre.legder(c))
                   for c in np.eye(2 * n_eta)])[parity::2]

    def inner(a, weight):
        return (a * weight) @ a.T

    f0, f1, f2 = (inner(f, w * xi**k) for k in range(3))
    p0, p2 = inner(p, v), inner(p, v * eta**2)
    kinetic = R / 4 * (np.kron(inner(df, w * (xi**2 - 1)), p0)
                       + np.kron(f0, inner(dp, v * (1 - eta**2))))
    attraction = -R**2 / 2 * np.kron(f1, p0)
    overlap = (R / 2)**3 * (np.kron(f2, p0) - np.kron(f0, p2))
    levels, vectors = eigh(kinetic + attraction, overlap)
    ground = vectors[:, 0]
    return levels, ground @ kinetic @ ground


def relaxed_shift(R, parity=0):
    return two_centre(R, parity)[0][0] + 0.5


# Frozen density: quadrature against the formula, and the bounds.
distances = [1.0, 0.5, 0.2, 0.1, 0.05, 0.01]
for R in distances:
    F = frozen_shift(R)
    assert abs(-mean_inverse_distance(1.0, R) - F) < 1e-6
    assert -1 <= F <= -1 + 2 * R**2 / 3

# Relaxed state: convergence, both bounds, and the variational order.
trial_kinetic = quad(lambda r: 0.5 * 4 * 2**5 * r**2 * np.exp(-4 * r),
                     0, 15)[0]
trial_energy = {}
for R in distances:
    E = two_centre(R)[0][0]
    assert abs(E - two_centre(R, 0, 13, 6)[0][0]) < 1e-6
    trial = trial_kinetic - 2 * mean_inverse_distance(2.0, R / 2)
    trial_energy[R] = trial
    assert abs(trial - (2 + 4 * frozen_shift(R))) < 1e-6
    # The margin 1e-6 covers quadrature and eigenvalue rounding.
    assert -2 - 1e-6 <= E <= trial + 1e-6
    assert trial <= -2 + 8 * R**2 / 3 + 1e-6
    assert E + 0.5 < frozen_shift(R)

# Independent Gaussian calculation at R = 1 bohr (an upper bound).
gaussians = ([[0, [0.05 * 2.6**k, 1.0]] for k in range(11)]
             + [[1, [0.15 * 2.6**k, 1.0]] for k in range(6)]
             + [[2, [0.40 * 2.6**k, 1.0]] for k in range(3)])
mol = gto.M(atom="H 0 0 0; H 0 0 1", unit="Bohr", basis={"H": gaussians},
            charge=1, spin=1, verbose=0)
E_gauss = eigh(mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
               mol.intor("int1e_ovlp"), eigvals_only=True)[0]
E_spheroidal = two_centre(1.0)[0][0]
assert -1e-6 < E_gauss - E_spheroidal < 1e-3

# Zero of energy: both parities approach H(1s) + H+ at large distance.
far = 12.0
far_energy = [relaxed_shift(far, s) + 1 / far for s in (0, 1)]
assert max(abs(e) for e in far_energy) < 5e-4

# Contraction of the relaxed state, and the ungerade limit.
near = 0.01
near_levels, near_kinetic = two_centre(near)
near_attraction = near_levels[0] - near_kinetic
assert abs(near_kinetic - 2) < 0.01 and abs(near_attraction + 4) < 0.01
near_ungerade = relaxed_shift(near, 1)
assert abs(near_ungerade) < 1e-3

print("R (bohr): F, W, upper bound on W (hartree)")
for R in distances:
    print(f"  {R:5.2f}: {frozen_shift(R):9.5f} {relaxed_shift(R):9.5f}"
          f" {trial_energy[R] + 0.5:9.5f}")
print(f"F at R = 0.01 bohr: {frozen_shift(near) * HARTREE_EV:.2f} eV")
print(f"W at R = 0.01 bohr: {relaxed_shift(near) * HARTREE_EV:.2f} eV")
print(f"relaxed kinetic energy, R = 0.01: {near_kinetic:.4f} hartree")
print(f"relaxed attraction, R = 0.01: {near_attraction:.4f} hartree")
print(f"ungerade shifted energy, R = 0.01: {near_ungerade:.5f} hartree")
print(f"E_el at R = 1, spheroidal basis: {E_spheroidal:.6f} hartree")
print(f"E_el at R = 1, Gaussian basis: {E_gauss:.6f} hartree")
print(f"gerade energy at R = 12 bohr: {far_energy[0]:.6f} hartree")
print(f"ungerade energy at R = 12 bohr: {far_energy[1]:.6f} hartree")

# Worked example: head-on collision in a hydrogen plasma sheath.
lab_eV, gas_K = 400.0, 500.0
atom_mass = PROTON_MASS + 1
reduced_mass = PROTON_MASS * atom_mass / (PROTON_MASS + atom_mass)
speed = np.sqrt(2 * lab_eV / HARTREE_EV / PROTON_MASS)
E_cm = 0.5 * reduced_mass * speed**2


def closest(shift):
    return brentq(lambda R: shift(R) + 1 / R - E_cm, 0.02, 2.0, xtol=1e-10)


R_frozen = closest(frozen_shift)
R_gerade = closest(relaxed_shift)
R_ungerade = closest(lambda R: relaxed_shift(R, 1))
law_frozen, law_gerade = 1 / (E_cm + 1), 1 / (E_cm + 1.5)
assert abs(R_frozen / law_frozen - 1) < 0.01
assert abs(R_gerade / law_gerade - 1) < 0.01
assert R_gerade < R_frozen < R_ungerade

print(f"proton energy, laboratory: {lab_eV:.0f} eV")
print(f"centre-of-mass energy: {E_cm * HARTREE_EV:.2f} eV")
print(f"centre-of-mass energy in atomic units: {E_cm:.4f} hartree")
print(f"closest approach, frozen: {R_frozen * BOHR_NM:.6f} nm")
print(f"closest approach, gerade: {R_gerade * BOHR_NM:.6f} nm")
print(f"closest approach, ungerade: {R_ungerade * BOHR_NM:.6f} nm")
print(f"closest approach, bare Coulomb: {BOHR_NM / E_cm:.6f} nm")
print(f"limit law 1/(E+1): {law_frozen * BOHR_NM:.6f} nm")
print(f"limit law 1/(E+3/2): {law_gerade * BOHR_NM:.6f} nm")
print(f"frozen minus gerade: {(R_frozen - R_gerade) * BOHR_NM:.6f} nm")
print(f"F at frozen turning point: "
      f"{frozen_shift(R_frozen) * HARTREE_EV:.2f} eV")
print(f"W at gerade turning point: "
      f"{relaxed_shift(R_gerade) * HARTREE_EV:.2f} eV")
print(f"screening function there, frozen: {R_frozen * E_cm:.4f}")
print(f"screening function there, gerade: {R_gerade * E_cm:.4f}")

# Rough sizes of some effects left out of the classical one-curve picture.
# Sigma-pi rotational coupling, absent only if exactly head-on, is not computed.
step = 1e-3
force = -(relaxed_shift(R_gerade + step) + 1 / (R_gerade + step)
          - relaxed_shift(R_gerade - step) - 1 / (R_gerade - step)) / (2 * step)
spreading = (1 / (2 * reduced_mass * force))**(1 / 3)
levels_g = two_centre(R_gerade, 0)[0]
levels_u = two_centre(R_gerade, 1)[0]
gap_g, gap_u = levels_g[1] - levels_g[0], levels_u[1] - levels_u[0]
thermal_speed = np.sqrt(const.k * gas_K / const.e / HARTREE_EV / atom_mass)
thermal_spread = reduced_mass * speed * thermal_speed
mass_shift = 2 / (2 * PROTON_MASS) - 0.5 / PROTON_MASS
print(f"ungerade minus gerade energy at gerade turning point: "
      f"{(levels_u[0] - levels_g[0]) * HARTREE_EV:.2f} eV")
print(f"relative speed: {speed:.4f} atomic units")
print(f"sigma gap at gerade turning point x 1 bohr / speed, gerade: {gap_g / speed:.2f}")
print(f"sigma gap at gerade turning point x 1 bohr / speed, ungerade: {gap_u / speed:.2f}")
print(f"quantum spreading at turning point: {spreading * BOHR_NM:.6f} nm")
print(f"gas temperature: {gas_K:.0f} K")
print(f"thermal spread of collision energy: "
      f"{thermal_spread * HARTREE_EV:.2f} eV")
print(f"finite-proton-mass shift of W limit: "
      f"{mass_shift * HARTREE_EV * 1000:.2f} meV")
print("all tests passed")
```

Running it gives:

```
R (bohr): F, W, upper bound on W (hartree)
   1.00:  -0.72933  -0.95179  -0.41732
   0.50:  -0.89636  -1.23499  -1.08545
   0.20:  -0.97808  -1.42862  -1.41232
   0.10:  -0.99396  -1.47824  -1.47585
   0.05:  -0.99841  -1.49398  -1.49366
   0.01:  -0.99993  -1.49974  -1.49974
F at R = 0.01 bohr: -27.21 eV
W at R = 0.01 bohr: -40.81 eV
relaxed kinetic energy, R = 0.01: 1.9992 hartree
relaxed attraction, R = 0.01: -3.9990 hartree
ungerade shifted energy, R = 0.01: -0.00001 hartree
E_el at R = 1, spheroidal basis: -1.451786 hartree
E_el at R = 1, Gaussian basis: -1.451777 hartree
gerade energy at R = 12 bohr: -0.000168 hartree
ungerade energy at R = 12 bohr: -0.000058 hartree
proton energy, laboratory: 400 eV
centre-of-mass energy: 200.05 eV
centre-of-mass energy in atomic units: 7.3519 hartree
closest approach, frozen: 0.006342 nm
closest approach, gerade: 0.005997 nm
closest approach, ungerade: 0.007197 nm
closest approach, bare Coulomb: 0.007198 nm
limit law 1/(E+1): 0.006336 nm
limit law 1/(E+3/2): 0.005978 nm
frozen minus gerade: 0.000346 nm
F at frozen turning point: -26.98 eV
W at gerade turning point: -40.08 eV
screening function there, frozen: 0.8812
screening function there, gerade: 0.8331
ungerade minus gerade energy at gerade turning point: 40.05 eV
relative speed: 0.1265 atomic units
sigma gap at gerade turning point x 1 bohr / speed, gerade: 11.67
sigma gap at gerade turning point x 1 bohr / speed, ungerade: 2.20
quantum spreading at turning point: 0.001014 nm
gas temperature: 500 K
thermal spread of collision energy: 2.94 eV
finite-proton-mass shift of W limit: 7.41 meV
all tests passed
```
